# Why silicon two-electron satellites favour s states and infrared absorption p states: test program

```python
"""Result under test: infrared light takes a donor electron from 1s to odd (p)
states, while recombination of a donor-bound exciton through an even core
factor leaves the surviving electron in even (s) states.
Symbols: Psi(r1,r2,rh) bound-exciton envelope (two electrons, one hole);
A_f(r) = integral F_f(r1) Psi(r1,r,r) d3r1, amplitude to leave donor state f
when the other electron and the hole annihilate at r;
W_f = integral |A_f|^2 d3r, weight summed over small phonon momenta.
Internal units: effective Bohr radius and effective hartree for mass 0.30 m0.
A Gaussian well of fitted depth represents the donor core for A1 electrons.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq

# ---------- rough, phosphorus-like input ----------
mass_e, mass_h, eps_r = 0.30, 0.30, 11.4
mass_t, mass_l = 0.19, 0.92
binding_meV, line_eV, core_nm, temperature = 46.0, 1.15, 0.4, 4.2
bohr_nm = sc.physical_constants['Bohr radius'][0] * 1e9 * eps_r / mass_e
hartree_meV = (sc.physical_constants['Hartree energy in eV'][0] * 1e3
               * mass_e / eps_r**2)
target = binding_meV / hartree_meV
core = core_nm / bohr_nm
beta = 1 / core**2

# ---------- one-electron donor in Gaussians ----------
gl_x, gl_w = np.polynomial.legendre.leggauss(40)
unit_x, unit_w = (gl_x + 1) / 2, gl_w / 2


def donor_matrices(a, b, kind, mt, ml):
    """Functions c*exp(-a(x^2+y^2)-b z^2), with c = 1, z or x."""
    P, Q = a[:, None] + a, b[:, None] + b

    def overlap(p, q):
        base = np.pi**1.5 / (p * np.sqrt(q))
        return base * {'s': 1.0, 'z': 0.5 / q, 'x': 0.5 / p}[kind]
    S = overlap(P, Q)
    kx = (6 if kind == 'x' else 2) * np.outer(a, a) / P
    ky = 2 * np.outer(a, a) / P
    kz = (6 if kind == 'z' else 2) * np.outer(b, b) / Q
    H = S * 0.5 * ((kx + ky) / mt + kz / ml)
    for t, w in zip(unit_x, unit_w):
        u2 = P * t**2 / (1 - t**2)
        jac = np.sqrt(P) * (1 - t**2)**-1.5
        H = H - 2 / np.sqrt(np.pi) * w * jac * overlap(P + u2, Q + u2)
    return S, H, -overlap(P + beta, Q + beta)


def orthogonal_set(S):
    d = 1 / np.sqrt(np.diag(S))
    val, vec = np.linalg.eigh(S * np.outer(d, d))
    keep = val > 1e-10
    return d[:, None] * vec[:, keep] / np.sqrt(val[keep])


def solve(S, H):
    X = orthogonal_set(S)
    E, v = np.linalg.eigh(X.T @ H @ X)
    return E, X @ v


def fit_depth(S, H, G):
    X = orthogonal_set(S)
    h, g = X.T @ H @ X, X.T @ G @ X
    return brentq(lambda v: np.linalg.eigvalsh(h + v * g)[0] + target, 0, 200)


# isotropic donor: final states of the satellite calculation
a_iso = np.geomspace(2e-3, 500, 20)
S_s, H_s, G_s = donor_matrices(a_iso, a_iso, 's', 1, 1)
S_p, H_p, G_p = donor_matrices(a_iso, a_iso, 'z', 1, 1)
assert np.allclose(solve(S_s, H_s)[0][:2], [-0.5, -0.125], atol=1e-3)
assert abs(solve(S_p, H_p)[0][0] + 0.125) < 1e-3
depth = fit_depth(S_s, H_s, G_s)
E_s, C_s = solve(S_s, H_s + depth * G_s)
E_p, C_p = solve(S_p, H_p + depth * G_p)
step = 0.01
rad = step * np.arange(1, 5000)
fd = eigh_tridiagonal(1 / step**2 - 1 / rad - depth * np.exp(-beta * rad**2),
                      np.full(len(rad) - 1, -0.5 / step**2),
                      select='i', select_range=(0, 1), eigvals_only=True)
assert np.allclose(fd, E_s[:2], atol=3e-3)

# anisotropic donor: levels and infrared strengths
a_one = np.geomspace(2e-3, 500, 16)
shape = np.array([1, 1.8, 3.2, 5.8])
a_an = np.repeat(a_one, 4)
b_an = a_an * np.tile(shape, 16)
mt, ml = mass_t / mass_e, mass_l / mass_e
mats = {k: donor_matrices(a_an, b_an, k, mt, ml) for k in 'szx'}
depth_an = fit_depth(*mats['s'])
bare_1s = solve(mats['s'][0], mats['s'][1])[0][0]
lev = {k: solve(m[0], m[1] + depth_an * m[2]) for k, m in mats.items()}
ground = lev['s'][1][:, 0]
dip, strength = {}, {}
for k in 'zx':
    # the dipole integrand equals the overlap integrand of the odd functions
    dip[k] = lev[k][1].T @ mats[k][0] @ ground
    strength[k] = 2 * (lev[k][0] - lev['s'][0][0]) * dip[k]**2
assert abs(strength['z'].sum() * ml - 1) < 0.02
assert abs(strength['x'].sum() * mt - 1) < 0.02
total_ir = 1 / ml + 2 / mt
share_p0 = strength['z'][0] / total_ir
share_p1 = 2 * strength['x'][0] / total_ir

# direct quadrature of dipoles and of the l=0 part of 2s
r = np.geomspace(1e-3, 80, 360)
wr = r * np.log(r[1] / r[0])
quad = np.zeros((3, len(r), len(gl_x)))
for i in range(len(a_an)):
    g = np.exp(-np.outer(r**2, a_an[i] * (1 - gl_x**2) + b_an[i] * gl_x**2))
    quad[0] += ground[i] * g
    quad[1] += lev['s'][1][i, 1] * g
    quad[2] += lev['z'][1][i, 0] * g * np.outer(r, gl_x)
vol = 2 * np.pi * np.outer(r**2 * wr, gl_w)
zc = np.outer(r, gl_x)
dip_2s = np.sum(vol * zc * quad[0] * quad[1])
dip_2p = np.sum(vol * zc * quad[0] * quad[2])
assert abs(dip_2s) < 1e-8 and abs(abs(dip_2p) - abs(dip['z'][0])) < 1e-3
s_content = 4 * np.pi * np.sum(wr * r**2 * (quad[1] @ gl_w / 2)**2)
assert abs(np.sum(vol * quad[1]**2) - 1) < 1e-3

# six-valley core coupling: the uniform combination is a separate level
axis = np.repeat(np.arange(3), 2)
coupling = np.where(axis[:, None] == axis, -1.3, -1.0)
np.fill_diagonal(coupling, 0.0)
val6, vec6 = np.linalg.eigh(coupling)
uniform = np.ones(6) / np.sqrt(6)
assert abs(abs(uniform @ vec6[:, 0]) - 1) < 1e-10
assert np.max(np.abs(uniform @ vec6[:, 1:])) < 1e-10

# ---------- bound exciton in correlated Gaussians exp(-x.A.x) ----------
inv_mass = np.array([1.0, 1.0, mass_e / mass_h])
swap = np.array([1, 0, 2])


def elements(A, B_in):
    """Overlap, kinetic, Coulomb, core and core-virial elements."""
    out = 0
    for B in (B_in, B_in[..., swap, :][..., :, swap]):
        D = np.linalg.inv(A + B)
        S = np.linalg.det(D)**1.5
        T = 3 * np.sum(((A * inv_mass) @ B) * D, axis=(-1, -2))
        d1, d2, d3 = D[..., 0, 0], D[..., 1, 1], D[..., 2, 2]
        d12 = d1 + d2 - 2 * D[..., 0, 1]
        d13 = d1 + d3 - 2 * D[..., 0, 2]
        d23 = d2 + d3 - 2 * D[..., 1, 2]
        V = 2 / np.sqrt(np.pi) * (-d1**-0.5 - d2**-0.5 + d3**-0.5
                                  + d12**-0.5 - d13**-0.5 - d23**-0.5)
        g1, g2 = (1 + beta * d1)**-1.5, (1 + beta * d2)**-1.5
        W = 3 * beta * depth * (d1 * g1 / (1 + beta * d1)
                                + d2 * g2 / (1 + beta * d2))
        out = out + np.array([S, S * T, S * V, -S * depth * (g1 + g2), S * W])
    return out


rng = np.random.default_rng(7)
low = np.log([0.1, 0.1, 0.7, 0.5, 0.3, 0.3])
high = np.log([12, 12, 20, 30, 20, 20])


def candidates(number):
    q = np.exp(-2 * rng.uniform(low, high, (number, 6)))
    A = np.zeros((number, 3, 3))
    for i in range(3):
        A[:, i, i] = q[:, i]
    for col, (i, j) in zip((3, 4, 5), ((0, 1), (0, 2), (1, 2))):
        A[:, i, i] += q[:, col]
        A[:, j, j] += q[:, col]
        A[:, i, j] -= q[:, col]
        A[:, j, i] -= q[:, col]
    return A


size, trial = 200, 40
basis, norm = np.zeros((size, 3, 3)), np.zeros(size)
M = np.zeros((5, size, size))
saved = {}
for n in range(size):
    cand = candidates(trial)
    own = elements(cand, cand)
    cn = own[0]**-0.5
    own = own * cn**2
    h_own = own[1] + own[2] + own[3]
    if n == 0:
        pick = int(np.argmin(h_own))
    else:
        row = elements(cand[:, None], basis[None, :n])
        row = row * cn[:, None] * norm[:n]
        p = row[0] @ vec
        q = (row[1] + row[2] + row[3]) @ vec
        raw = 1 - np.sum(p**2, axis=1)
        res = np.maximum(raw, 1e-5)
        d = (h_own - 2 * np.sum(p * q, axis=1) + p**2 @ en) / res
        t = (q - p * en) / np.sqrt(res)[:, None]
        d = d + np.sum(t[:, 1:]**2 / (en[0] - en[1:]), axis=1)
        new = (en[0] + d) / 2 - np.sqrt((en[0] - d)**2 / 4 + t[:, 0]**2)
        new[raw < 1e-5] = np.inf
        pick = int(np.argmin(new))
        assert np.isfinite(new[pick])
        M[:, n, :n] = row[:, pick]
        M[:, :n, n] = row[:, pick]
    basis[n], norm[n] = cand[pick], cn[pick]
    M[:, n, n] = own[:, pick]
    k = n + 1
    en, vec = eigh(M[1, :k, :k] + M[2, :k, :k] + M[3, :k, :k], M[0, :k, :k])
    if k in (size // 2, size):
        saved[k] = (en[0], vec[:, 0].copy())
E_bx, c_bx = saved[size]
kin, coul, well, vir = [c_bx @ M[i] @ c_bx for i in (1, 2, 3, 4)]
virial = 2 * kin / (-coul + vir)
assert abs(virial - 1) < 0.02
E_exciton = -0.5 / (1 + mass_e / mass_h)
localisation = -target + E_exciton - E_bx
assert localisation > 0
assert 0 <= saved[size // 2][0] - E_bx < 0.02


# ---------- amplitudes left on the donor after annihilation ----------
def contracted(c):
    k = len(c)
    A = np.concatenate([basis[:k], basis[:k][:, swap][:, :, swap]])
    D = np.array([A[:, 0, 0], A[:, 0, 1] + A[:, 0, 2],
                  A[:, 1, 1] + A[:, 2, 2] + 2 * A[:, 1, 2]])
    return D, np.tile(c * norm[:k], 2)


def amplitudes(c, radii):
    """A_s(r), and f(r) where A_p(r) = z f(r), for all donor states."""
    (D11, D12, D22), cc = contracted(c)
    fs, fp = [], []
    for a in a_iso:
        s = D11 + a
        g = np.exp(-np.outer(D22 - D12**2 / s, radii**2))
        fs.append((cc * (np.pi / s)**1.5) @ g)
        fp.append((-cc * D12 / s * (np.pi / s)**1.5) @ g)
    return C_s.T @ np.array(fs), C_p.T @ np.array(fp)


def satellite(c):
    As, fp = amplitudes(c, r)
    Ws = 4 * np.pi * (As**2 @ (wr * r**2))
    Wp = 4 * np.pi * (fp**2 @ (wr * r**4))      # all three p orientations
    w = np.exp(-beta * r**2)
    Ms = 4 * np.pi * (As @ (wr * r**2 * w))
    Mp = 4 * np.pi / 3 * (fp @ (wr * r**4 * w)) / core   # odd factor w*z/core
    return As, Ws, Wp, (Ms / Ms[0])**2, (Mp / Ms[0])**2


As, Ws, Wp, np_s, np_p = satellite(c_bx)
_, Ws_h, Wp_h, np_s_h, np_p_h = satellite(saved[size // 2][1])
D, cc = contracted(c_bx)
DD = D[:, :, None] + D[:, None, :]
W_total = cc @ (np.pi**2 / (DD[0] * DD[2] - DD[1]**2))**1.5 @ cc
closure = (Ws.sum() + Wp.sum()) / W_total
assert 0.90 < closure < 1.002
assert np_s[1] > np_p[0]

# amplitude from its definition, with the pair on either side of the donor
r0 = 0.8
As0, fp0 = amplitudes(c_bx, np.array([r0]))
orb_s = C_s[:, 1] @ np.exp(-np.outer(a_iso, r**2))
orb_p = C_p[:, 0] @ np.exp(-np.outer(a_iso, r**2))
for side in (1, -1):
    psi = np.zeros((len(r), len(gl_x)))
    for d11, d12, d22, ci in zip(*D, cc):
        psi += ci * np.exp(-d11 * r[:, None]**2 - d22 * r0**2
                           - 2 * d12 * side * r0 * zc)
    direct_s = np.sum(vol * orb_s[:, None] * psi)
    direct_p = np.sum(vol * orb_p[:, None] * zc * psi)
    scale = abs(As0[0, 0])
    assert abs(direct_s - As0[1, 0]) < 1e-3 * scale
    assert abs(direct_p - side * r0 * fp0[0, 0]) < 1e-3 * scale

# best single orbital of the surviving s electron, and its size
rho = 4 * np.pi * (As * (wr * r**2)) @ As.T
lam, nat = np.linalg.eigh(rho)
g_orb = nat[:, -1]
r2 = C_s.T @ (S_s * 1.5 / (a_iso[:, None] + a_iso)) @ C_s
rms_1s, rms_g = np.sqrt(r2[0, 0]), np.sqrt(g_orb @ r2 @ g_orb)
assert rms_g > rms_1s
stretch = rms_g / rms_1s
cross = (np.pi / (a_iso[:, None] + a_iso / stretch**2))**1.5
stretched_2s = (C_s[:, 1] @ cross @ C_s[:, 0] * stretch**-1.5)**2

# ---------- printed numbers ----------
bind = {'2s': -lev['s'][0][1] * hartree_meV,
        '2p0': -lev['z'][0][0] * hartree_meV,
        '2p+-': -lev['x'][0][0] * hartree_meV}
hc = sc.h * sc.c / sc.e * 1e9
print(f"input masses: e {mass_e}, h {mass_h}, t {mass_t}, l {mass_l} m0")
print(f"input permittivity {eps_r}, core range {core_nm} nm")
print(f"input donor binding {binding_meV} meV, BX line {line_eV} eV")
print(f"effective Bohr radius {bohr_nm:.3f} nm")
print(f"effective hartree {hartree_meV:.2f} meV")
print(f"core depth, isotropic model {depth*hartree_meV/1e3:.3f} eV")
print(f"core depth, anisotropic model {depth_an*hartree_meV/1e3:.3f} eV")
print("-- anisotropic donor and infrared absorption --")
print(f"1s binding without core {-bare_1s*hartree_meV:.2f} meV")
for name, value in bind.items():
    print(f"{name} binding {value:.2f} meV, "
          f"excitation {binding_meV-value:.2f} meV")
print(f"dipole length 1s-2p0 {abs(dip_2p)*bohr_nm:.3f} nm")
print(f"dipole length 1s-2s {abs(dip_2s)*bohr_nm:.1e} nm")
print(f"share of infrared strength: 2p0 {100*share_p0:.2f} %")
print(f"share of infrared strength: 2p+- {100*share_p1:.2f} %")
print(f"sum rule z, x (ideal 1): {strength['z'].sum()*ml:.4f}, "
      f"{strength['x'].sum()*mt:.4f}")
print(f"l=0 content of anisotropic 2s {100*s_content:.1f} %")
print("-- correlated isotropic bound exciton --")
print(f"total energy {E_bx*hartree_meV:.2f} meV")
print(f"total energy, half basis {saved[size//2][0]*hartree_meV:.2f} meV")
print(f"free exciton binding {-E_exciton*hartree_meV:.2f} meV")
print(f"localisation energy {localisation*hartree_meV:.2f} meV")
print(f"virial ratio (ideal 1) {virial:.4f}")
print(f"thermal energy at {temperature} K "
      f"{sc.k*temperature/sc.e*1e3:.3f} meV")
print(f"rms radius donor 1s {rms_1s*bohr_nm:.2f} nm")
print(f"rms radius surviving s orbital {rms_g*bohr_nm:.2f} nm")
print(f"weight in that one orbital {100*lam[-1]/W_total:.1f} %")
print(f"its overlap squared with 1s {100*g_orb[0]**2:.2f} %")
print(f"its overlap squared with 2s {100*g_orb[1]**2:.3f} %")
print(f"same for 1s merely stretched {100*stretched_2s:.3f} %")
print("-- phonon replica, % of its total weight (half basis) --")
Wt_h = Ws_h[0] / Ws[0] * W_total
print(f"1s {100*Ws[0]/W_total:.2f} %, s+p closure {100*closure:.2f} %")
for name, w, wh in (('2s', Ws[1], Ws_h[1]), ('3s', Ws[2], Ws_h[2]),
                    ('2p', Wp[0], Wp_h[0]), ('3p', Wp[1], Wp_h[1])):
    print(f"{name} {100*w/W_total:.4f} % ({100*wh/Wt_h:.4f} %)")
print("-- no-phonon line, % of principal line (half basis) --")
print(f"2s, even core {100*np_s[1]:.3f} % ({100*np_s_h[1]:.3f} %)")
print(f"3s, even core {100*np_s[2]:.3f} % ({100*np_s_h[2]:.3f} %)")
print(f"2p, wholly odd core {100*np_p[0]:.4f} % ({100*np_p_h[0]:.4f} %)")
print("-- line positions --")
print(f"principal line {hc/line_eV:.1f} nm")
for name in ('2s', '2p0'):
    photon = line_eV - (binding_meV - bind[name]) / 1e3
    print(f"satellite leaving {name}: {photon:.4f} eV, {hc/photon:.1f} nm")
print(f"infrared line to 2p0 "
      f"{hc/(binding_meV-bind['2p0']):.2f} um")
print("OK")
```

It prints:

```
input masses: e 0.3, h 0.3, t 0.19, l 0.92 m0
input permittivity 11.4, core range 0.4 nm
input donor binding 46.0 meV, BX line 1.15 eV
effective Bohr radius 2.011 nm
effective hartree 62.81 meV
core depth, isotropic model 0.825 eV
core depth, anisotropic model 0.814 eV
-- anisotropic donor and infrared absorption --
1s binding without core 31.23 meV
2s binding 10.26 meV, excitation 35.74 meV
2p0 binding 11.54 meV, excitation 34.46 meV
2p+- binding 6.39 meV, excitation 39.61 meV
dipole length 1s-2p0 0.639 nm
dipole length 1s-2s 2.8e-19 nm
share of infrared strength: 2p0 3.18 %
share of infrared strength: 2p+- 13.27 %
sum rule z, x (ideal 1): 1.0000, 1.0000
l=0 content of anisotropic 2s 90.9 %
-- correlated isotropic bound exciton --
total energy -66.14 meV
total energy, half basis -65.94 meV
free exciton binding 15.70 meV
localisation energy 4.44 meV
virial ratio (ideal 1) 1.0003
thermal energy at 4.2 K 0.362 meV
rms radius donor 1s 2.50 nm
rms radius surviving s orbital 3.06 nm
weight in that one orbital 99.3 %
its overlap squared with 1s 97.98 %
its overlap squared with 2s 1.368 %
same for 1s merely stretched 1.162 %
-- phonon replica, % of its total weight (half basis) --
1s 97.26 %, s+p closure 99.98 %
2s 1.5037 % (1.5166 %)
3s 0.1659 % (0.1716 %)
2p 0.2468 % (0.2819 %)
3p 0.0368 % (0.0437 %)
-- no-phonon line, % of principal line (half basis) --
2s, even core 2.799 % (3.122 %)
3s, even core 0.328 % (0.305 %)
2p, wholly odd core 0.0042 % (0.0052 %)
-- line positions --
principal line 1078.1 nm
satellite leaving 2s: 1.1143 eV, 1112.7 nm
satellite leaving 2p0: 1.1155 eV, 1111.4 nm
infrared line to 2p0 35.98 um
OK
```
